# Weak Localization and Dephasing Time from a Voltage Probe: a program that tests the result

```python
"""
Result under test: a chaotic cavity with two N-channel leads and a voltage
probe with N_phi channels has the weak-localization correction
    dG = <G>(B=0) - <G>(B large) = -(e^2/h) * N/(M+1) * (1+eps),
    M = 2N + N_phi,   0 <= eps <= 1/(2N-1),
which tends to -(e^2/h) N/(2N+N_phi) for large N.
The dephasing time follows from N_phi = N/g - 2N, tau_phi = h/(N_phi*Delta),
with g = |dG|/(e^2/h) and Delta the spacing of spin-degenerate levels.
B=0: symmetric unitary S (COE).  B large: Haar unitary S (CUE).
Conductances are in units e^2/h and include the spin factor 2.
"""
import numpy as np
from scipy import constants as const
from scipy.special import lambertw

rng = np.random.default_rng(20)


def haar_unitaries(count, size):
    z = rng.normal(size=(count, size, size)) + 1j * rng.normal(size=(count, size, size))
    q, r = np.linalg.qr(z)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q * (d / np.abs(d))[:, None, :]


def transport(S, N):
    """Conductance from current balance, closed form, and D^2/(4 Sigma)."""
    prob = np.abs(S) ** 2
    n_probe = S.shape[1] - 2 * N
    part = {1: slice(0, N), 2: slice(N, 2 * N), 3: slice(2 * N, None)}

    def T(i, j):
        return prob[:, part[i], part[j]].sum(axis=(1, 2))

    # V1 = 1, V2 = 0; probe potential from zero net probe current
    v_probe = T(3, 1) / (n_probe - T(3, 3))
    balance = 2 * (N - T(1, 1) - T(1, 3) * v_probe)
    total = T(3, 1) + T(3, 2)
    closed = 2 * (T(2, 1) + T(2, 3) * T(3, 1) / total)
    imbalance = (T(3, 1) - T(3, 2)) ** 2 / (4 * total)
    return balance, closed, imbalance


# ---- random-matrix tests for several channel numbers ----
cases = [(2, 1, 60000), (2, 4, 100000), (2, 16, 12000), (4, 8, 20000), (8, 16, 5000)]
table = []
for N, n_phi, count in cases:
    M = 2 * N + n_phi
    U = haar_unitaries(count, M)
    S_sym = U @ np.swapaxes(U, 1, 2)
    g_cue, closed_cue, _ = transport(U, N)
    g_coe, closed_coe, imbalance = transport(S_sym, N)
    assert np.max(np.abs(g_cue - closed_cue)) < 1e-8
    assert np.max(np.abs(g_coe - closed_coe)) < 1e-8
    # broken time reversal: mean conductance is exactly N
    err_cue = g_cue.std() / np.sqrt(count)
    assert abs(g_cue.mean() - N) < 4.5 * err_cue
    # direct difference of ensembles against the decomposed average
    diff = g_coe - g_cue
    err = diff.std() / np.sqrt(count)
    c_mean = imbalance.mean()
    size = N / (M + 1) + 2 * c_mean
    assert abs(diff.mean() + size) < 4.5 * err
    # rigorous bound on the finite-N term
    eps = 2 * c_mean * (M + 1) / N
    assert 0 < eps < 1 / (2 * N - 1)
    # leading law; the tolerance is the finite-N remainder
    ratio = size / (N / M)
    assert abs(ratio - 1) < (0.005 if n_phi == 1 else 0.05 if N < 8 else 0.01)
    table.append((N, n_phi, diff.mean(), err, size, N / M, eps, 1 / (2 * N - 1)))
    if (N, n_phi) == (2, 4):
        p = np.abs(S_sym) ** 2
        p_diag = np.mean(np.diagonal(p, axis1=1, axis2=2))
        p_off = np.mean(p[:, ~np.eye(M, dtype=bool)])
        assert abs(p_diag * (M + 1) / 2 - 1) < 0.01
        assert abs(p_off * (M + 1) - 1) < 0.01
        size_example = size
        rms_coe, rms_cue = g_coe.std(), g_cue.std()
        mean_coe, mean_cue = g_coe.mean(), g_cue.mean()

# no probe: exact correction N/(2N+1)
N0 = 2
U = haar_unitaries(60000, 2 * N0)
S0 = U @ np.swapaxes(U, 1, 2)
g0 = 2 * (np.abs(S0[:, N0:, :N0]) ** 2).sum(axis=(1, 2))
no_probe = N0 - g0.mean()
assert abs(no_probe - N0 / (2 * N0 + 1)) < 4.5 * g0.std() / np.sqrt(len(g0))


# ---- classical escape from a chaotic billiard ----
def mean_path(count, R, lo, hi):
    """Unit square minus a quarter disk (radius R at the origin); the hole is
    on the side x=1. Particles enter with the flux (cosine) distribution."""
    x, y = np.ones(count), rng.uniform(lo, hi, count)
    vy = rng.uniform(-1, 1, count)
    vx = -np.sqrt(1 - vy ** 2)
    path = 0.0
    for _ in range(5000):
        tx = np.where(vx > 0, (1 - x) / vx, -x / vx)
        ty = np.where(vy > 0, (1 - y) / vy, -y / vy)
        b = x * vx + y * vy
        disc = b ** 2 - (x ** 2 + y ** 2 - R ** 2)
        tc = np.where((disc > 0) & (b < 0), -b - np.sqrt(np.maximum(disc, 0)), np.inf)
        t = np.minimum(np.minimum(tx, ty), tc)
        path += t.sum()
        x, y = x + t * vx, y + t * vy
        disk = tc <= np.minimum(tx, ty)
        side = ~disk & (tx < ty)
        top = ~disk & ~side
        out = side & (vx > 0) & (y > lo) & (y < hi)
        vn = (x * vx + y * vy) / R ** 2
        new_vx = np.where(disk, vx - 2 * vn * x, np.where(side, -vx, vx))
        new_vy = np.where(disk, vy - 2 * vn * y, np.where(top, -vy, vy))
        keep = ~out
        x, y, vx, vy = x[keep], y[keep], new_vx[keep], new_vy[keep]
        if len(x) == 0:
            break
    return path / count


R, lo, hi = 0.8, 0.4, 0.6
billiard_area = 1 - np.pi * R ** 2 / 4
path_sim = mean_path(20000, R, lo, hi)
path_law = np.pi * billiard_area / (hi - lo)
assert abs(path_sim / path_law - 1) < 0.05   # sampling error with slow tails

# ---- level spacing from explicit box levels (hbar = m = 1) ----
a, b, k_max = 1.0, 1.3, 600.0
nx = np.arange(1, int(k_max * a / np.pi) + 1)
rest = np.sqrt(k_max ** 2 - (np.pi * nx / a) ** 2)
levels = int(np.sum(np.floor(rest * b / np.pi)))
spacing_count = (k_max ** 2 / 2) / levels
spacing_law = 2 * np.pi / (a * b)
assert abs(spacing_count / spacing_law - 1) < 0.01   # boundary term is 0.6 %

# ---- worked example: GaAs dot, rough typical parameters ----
hbar, h, e, kB = const.hbar, const.h, const.e, const.k
mass_ratio = 0.067
m = mass_ratio * const.m_e
area = 1e-12            # m^2
density = 3e15          # m^-2
temperature = 0.5       # K
N, g = 2, 0.25          # channels per lead, assumed signal in e^2/h
B_ref = 0.020           # T, field that breaks time reversal
spin_orbit_length = 4e-6  # m, rough

Delta = 2 * np.pi * hbar ** 2 / (m * area)


def tau_from_signal(signal):
    return h / ((N / signal - 2 * N) * Delta)


n_phi = N / g - 2 * N
M = 2 * N + n_phi
tau_phi = tau_from_signal(g)
tau_dwell = h / (2 * N * Delta)
step = 1e-4
amplification = (np.log(tau_from_signal(g * (1 + step)))
                 - np.log(tau_from_signal(g * (1 - step)))) / (2 * step)
assert abs(amplification - M / n_phi) < 1e-4
n_phi_back = N / size_example - 2 * N
assert abs(n_phi_back - 4) < 0.6    # finite-N error of the leading law

# ---- neglected effects, rough estimates with assumed prefactors ----
L = np.sqrt(area)
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / m
EF = (hbar * kF) ** 2 / (2 * m)
tau_erg = L / vF
rate_total = M * Delta / h
log_factor = np.log(kF * L / (2 * np.pi))
tau_ehr = tau_erg * log_factor
# signal g = (N/M') exp(-M' * tau_ehr * Delta/h), solved for M'
x_e = tau_ehr * Delta / h
M_ehr = float(np.real(lambertw(x_e * N / g))) / x_e
assert abs(N / M_ehr * np.exp(-M_ehr * x_e) - g) < 1e-10
n_phi_ehr = M_ehr - 2 * N
tau_phi_ehr = h / (n_phi_ehr * Delta)
n_so = (L / spin_orbit_length) ** 4 / tau_erg * h / Delta
B_c = h / (e * area) * np.sqrt(tau_erg * rate_total)
residual = 1 / (1 + (B_ref / B_c) ** 2)
r_cyc = hbar * kF / (e * B_ref)
width = M * Delta / (2 * np.pi)
samples = (rms_coe ** 2 + rms_cue ** 2) / (0.05 * g) ** 2

ueV = e * 1e-6
print("N N_phi | simulated dG +- error | -(N/(M+1)+2c) | -N/M  [e^2/h] | eps, bound")
for r in table:
    print(f"{r[0]} {r[1]:2d} | {r[2]:.4f} +- {r[3]:.4f} | {-r[4]:.4f} | {-r[5]:.4f} | {r[6]:.4f}, {r[7]:.4f}")
print(f"No probe, N=2: simulated dG = {-no_probe:.4f}, exact {-N0/(2*N0+1):.4f} e^2/h")
print(f"N=2, N_phi=4: mean G at B=0 {mean_coe:.4f}, at large B {mean_cue:.4f} e^2/h")
print(f"N=2, N_phi=4: mean |S_aa|^2 = {p_diag:.4f}, mean |S_ab|^2 = {p_off:.4f}")
print(f"Billiard mean path: simulated {path_sim:.3f}, pi*A/w = {path_law:.3f} (side = 1)")
print(f"Box level spacing: counted {spacing_count:.4f}, 2 pi/A = {spacing_law:.4f} (hbar=m=1)")
print(f"Dot: mass {mass_ratio} m_e, area {area*1e12:.1f} um^2, density {density*1e-4:.1e} cm^-2")
print(f"Temperature {temperature} K, N = {N}, assumed |dG| = {g} e^2/h")
print(f"Assumed |dG| = {g*e**2/h*1e6:.3f} uS")
print(f"Level spacing Delta = {Delta/ueV:.3f} ueV")
print(f"Escape rate per channel Delta/h = {Delta/h*1e-9:.3f} 1/ns")
print(f"Extracted N_phi = {n_phi:.3f}, M = {M:.3f}")
print(f"Dephasing time tau_phi = {tau_phi*1e12:.1f} ps = {tau_phi*1e9:.4f} ns")
print(f"Dwell time through both leads = {tau_dwell*1e12:.1f} ps")
print(f"Error amplification dln(tau_phi)/dln(g) = {amplification:.3f}")
print(f"N_phi recovered from simulated signal of N_phi=4: {n_phi_back:.3f}")
print(f"Fermi wavenumber = {kF*1e-9:.4f} 1/nm, velocity = {vF*1e-3:.1f} km/s")
print(f"Ergodic time = {tau_erg*1e12:.2f} ps, times total rate = {tau_erg*rate_total:.4f}")
print(f"Ehrenfest time (rough) = {tau_ehr*1e12:.1f} ps, times total rate = {tau_ehr*rate_total:.3f}")
print(f"With Ehrenfest suppression: N_phi = {n_phi_ehr:.2f}, tau_phi = {tau_phi_ehr*1e12:.0f} ps")
print(f"Spin-orbit length (rough) = {spin_orbit_length*1e6:.1f} um, equivalent channels at unit prefactor (far too large for one radian per length) = {n_so:.2f}")
print(f"Crossover field (rough) = {B_c*1e3:.2f} mT, reference field = {B_ref*1e3:.0f} mT")
print(f"Residual correction at reference field = {100*residual:.2f} %")
print(f"Cyclotron radius at reference field = {r_cyc*1e6:.2f} um, dot size = {L*1e6:.2f} um")
print(f"Thermal energy = {kB*temperature/ueV:.1f} ueV, level width M*Delta/(2 pi) = {width/ueV:.2f} ueV")
print(f"Fermi energy = {EF/e*1e3:.2f} meV, kT/E_F = {kB*temperature/EF:.4f}")
print(f"Zero-temperature rms G: B=0 {rms_coe:.3f}, large B {rms_cue:.3f} e^2/h")
print(f"Independent samples per field for 5 % error of dG at zero temperature = {samples:.0f}")
print("success")
```

It prints:

```
N N_phi | simulated dG +- error | -(N/(M+1)+2c) | -N/M  [e^2/h] | eps, bound
2  1 | -0.4045 +- 0.0028 | -0.4001 | -0.4000 | 0.2004, 0.3333
2  4 | -0.2563 +- 0.0014 | -0.2569 | -0.2500 | 0.1562, 0.3333
2 16 | -0.1030 +- 0.0017 | -0.1019 | -0.1000 | 0.0704, 0.3333
4  8 | -0.2513 +- 0.0031 | -0.2517 | -0.2500 | 0.0699, 0.1429
8 16 | -0.2460 +- 0.0061 | -0.2502 | -0.2500 | 0.0320, 0.0667
No probe, N=2: simulated dG = -0.3983, exact -0.4000 e^2/h
N=2, N_phi=4: mean G at B=0 1.7435, at large B 1.9998 e^2/h
N=2, N_phi=4: mean |S_aa|^2 = 0.2220, mean |S_ab|^2 = 0.1111
Billiard mean path: simulated 7.902, pi*A/w = 7.812 (side = 1)
Box level spacing: counted 4.8620, 2 pi/A = 4.8332 (hbar=m=1)
Dot: mass 0.067 m_e, area 1.0 um^2, density 3.0e+11 cm^-2
Temperature 0.5 K, N = 2, assumed |dG| = 0.25 e^2/h
Assumed |dG| = 9.685 uS
Level spacing Delta = 7.146 ueV
Escape rate per channel Delta/h = 1.728 1/ns
Extracted N_phi = 4.000, M = 8.000
Dephasing time tau_phi = 144.7 ps = 0.1447 ns
Dwell time through both leads = 144.7 ps
Error amplification dln(tau_phi)/dln(g) = 2.000
N_phi recovered from simulated signal of N_phi=4: 3.784
Fermi wavenumber = 0.1373 1/nm, velocity = 237.2 km/s
Ergodic time = 4.22 ps, times total rate = 0.0583
Ehrenfest time (rough) = 13.0 ps, times total rate = 0.180
With Ehrenfest suppression: N_phi = 2.86, tau_phi = 203 ps
Spin-orbit length (rough) = 4.0 um, equivalent channels at unit prefactor (far too large for one radian per length) = 0.54
Crossover field (rough) = 1.00 mT, reference field = 20 mT
Residual correction at reference field = 0.25 %
Cyclotron radius at reference field = 4.52 um, dot size = 1.00 um
Thermal energy = 43.1 ueV, level width M*Delta/(2 pi) = 9.10 ueV
Fermi energy = 10.72 meV, kT/E_F = 0.0040
Zero-temperature rms G: B=0 0.362, large B 0.263 e^2/h
Independent samples per field for 5 % error of dG at zero temperature = 1280
success
```
